# Why tensile strain lowers the in-plane conductivity mass of silicon: a program that tests the result

```python
"""
Result under test: biaxial tension on (001) silicon raises the in-plane electron
mobility at fixed relaxation time and fixed valley masses by the factor
    R = 1 + (f2 - 1/3) * 3 (1-r) / (2 (2+r)),   f2 = 1 / (1 + 2 exp(-D/kT)),
with r = m_t/m_l (transverse/longitudinal valley mass), f2 the fraction of
electrons in the two growth-axis (z) valleys, and D = E4 - E2 the energy of the
four in-plane valleys minus that of the two z valleys.
D = Xi_u (1 + 2 C12/C11) e, with e the in-plane strain and Xi_u the uniaxial
deformation potential. Bands: local empirical pseudopotential, plane waves,
no spin-orbit coupling. Internal units: hartree, bohr, electron mass.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = sc.physical_constants["Bohr radius"][0] * 1e10
KB = sc.k / sc.e / HARTREE_EV          # hartree per kelvin

lattice_ang = 5.43
lattice = lattice_ang / BOHR_ANG
elastic_ratio = 0.39                   # C12/C11, rounded input
temperature = 300.0
kT = KB * temperature
CB = 4                                 # lowest conduction band, counted from 0


def atomic_potential(q2):
    """Fitted silicon potential, hartree bohr^3, q2 in bohr^-2."""
    core = 106.0686 * (q2 - 2.2278) / (np.exp(0.606 * (q2 + 1.972)) + 1)
    return core * 0.5 * (np.tanh((5.0 - q2) / 0.3) + 1)


def crystal(strain=(0.0, 0.0, 0.0), shell=44):
    """Reciprocal scale, integer G vectors and potential matrix."""
    rng = range(-9, 10)
    g = np.array([(h, k, l) for h in rng for k in rng for l in rng
                  if h % 2 == k % 2 == l % 2 and h*h + k*k + l*l <= shell])
    scale = 1 + np.array(strain)
    b = 2 * np.pi / (lattice * scale)
    d = g[:, None, :] - g[None, :, :]
    q2 = ((d * b)**2).sum(axis=-1)
    volume_per_atom = lattice**3 * scale.prod() / 8
    v = atomic_potential(q2) / volume_per_atom
    v = v * np.cos(np.pi * d.sum(axis=-1) / 4)
    np.fill_diagonal(v, 0.0)           # common energy zero for all valleys
    return b, g, v


def kinetic(cr, kred):
    b, g, _ = cr
    return 0.5 * (((g + np.asarray(kred)) * b)**2).sum(axis=1)


def levels(cr, kred):
    return np.linalg.eigvalsh(cr[2] + np.diag(kinetic(cr, kred)))


def on_axis(axis, zeta):
    k = np.zeros(3)
    k[axis] = zeta
    return k


def valley(cr, axis):
    """Position (units of 2 pi / a) and energy of the minimum on an axis."""
    res = minimize_scalar(lambda z: levels(cr, on_axis(axis, z))[CB],
                          bounds=(0.70, 0.97), method="bounded",
                          options={"xatol": 1e-6})
    return res.x, res.fun


def splitting_from_bands(strain):
    cr = crystal(strain)
    return valley(cr, 0)[1] - valley(cr, 2)[1]


def inverse_masses(cr, kred):
    """Sum over bands for 1/m along x, y, z, and the valence part of it."""
    b, g, v = cr
    e, c = np.linalg.eigh(v + np.diag(kinetic(cr, kred)))
    others = np.arange(len(e)) != CB
    total, valence = [], []
    for i in range(3):
        p = c.T @ ((g[:, i] + kred[i]) * b[i] * c[:, CB])
        term = np.zeros(len(e))
        term[others] = 2 * p[others]**2 / (e[CB] - e[others])
        total.append(1 + term.sum())
        valence.append(term[:CB].sum())
    return np.array(total), np.array(valence)


# ---------- unstrained silicon ----------
si = crystal()
zeta0, e_valley = valley(si, 2)
k_z, k_x = on_axis(2, zeta0), on_axis(0, zeta0)
gamma_levels = levels(si, [0, 0, 0])
gap = e_valley - gamma_levels[CB - 1]
above_L = levels(si, [0.5, 0.5, 0.5])[CB] - e_valley
above_gamma = gamma_levels[CB] - e_valley
assert 0.71 < zeta0 < 0.96
assert min(above_L, above_gamma) * HARTREE_EV > 0.1

inv_m, inv_valence = inverse_masses(si, k_z)
h = 0.005                              # bohr^-1
for i in (0, 2):
    step = on_axis(i, h / si[0][i])
    curvature = (levels(si, k_z + step)[CB] - 2 * levels(si, k_z)[CB]
                 + levels(si, k_z - step)[CB]) / h**2
    assert abs(curvature / inv_m[i] - 1) < 5e-3   # finite-step error
m_t, m_l = 1 / inv_m[0], 1 / inv_m[2]
r = m_t / m_l
assert 0 < r < 1

# ---------- vertical strain from elastic energy ----------
test_e = 0.01


def elastic_energy(s):
    """Energy density over C11 test_e^2; s = vertical / in-plane strain."""
    return 0.5 * (2 + s * s) + elastic_ratio * (1 + 2 * s)


s_min = minimize_scalar(elastic_energy).x
assert abs(s_min + 2 * elastic_ratio) < 1e-6
e_zz = -2 * elastic_ratio * test_e

# ---------- deformation potential, two roads ----------
d = 1e-3
xi_u = -(splitting_from_bands((0, 0, d))
         - splitting_from_bands((0, 0, -d))) / (2 * d)
plus, minus = crystal((0, 0, d)), crystal((0, 0, -d))


def strain_response(kred):
    """Kinetic and potential parts of <dH/d e_zz> in the valley state."""
    c = np.linalg.eigh(si[2] + np.diag(kinetic(si, kred)))[1][:, CB]
    dt = (kinetic(plus, kred) - kinetic(minus, kred)) / (2 * d)
    dv = (plus[2] - minus[2]) / (2 * d)
    return np.array([(dt * c * c).sum(), c @ dv @ c])


xi_parts = strain_response(k_z) - strain_response(k_x)
assert abs(xi_parts.sum() / xi_u - 1) < 0.01
assert xi_u > 0

# splitting law on biaxially strained crystals
lever = xi_u * (1 + 2 * elastic_ratio)  # D per unit in-plane strain
slope = (splitting_from_bands((d, d, -2 * elastic_ratio * d))
         - splitting_from_bands((-d, -d, 2 * elastic_ratio * d))) / (2 * d)
assert abs(slope / lever - 1) < 0.01

biaxial = (test_e, test_e, e_zz)
strained = crystal(biaxial)
zx, ex = valley(strained, 0)
zz, ez = valley(strained, 2)
D_direct = ex - ez
D_linear = lever * test_e
assert abs(D_direct / D_linear - 1) < 0.10   # terms beyond linear strain
large = crystal(biaxial, shell=68)
D_large = (levels(large, on_axis(0, zx))[CB]
           - levels(large, on_axis(2, zz))[CB])
assert abs(D_large / D_direct - 1) < 0.02    # finite plane-wave basis


# ---------- closed formulas ----------
def fraction_z(D, kt=kT):
    return 1 / (1 + 2 * np.exp(-D / kt))


def gain_plane(D, kt=kT):
    return 1 + (fraction_z(D, kt) - 1/3) * 3 * (1 - r) / (2 * (2 + r))


def gain_vertical(D, kt=kT):
    return 3 - 2 * gain_plane(D, kt)


limit_tension = 3 / (2 + r)
limit_compression = 3 * (1 + r) / (2 * (2 + r))


# ---------- Boltzmann transport by momentum quadrature ----------
def transport(D, eta=None):
    """Mobility/tau along x, y, z and z-valley fraction.
    eta = (chemical potential - z-valley edge)/kT; None: Boltzmann limit."""
    density, current = np.zeros(3), np.zeros(3)
    for axis in range(3):
        mass = np.full(3, m_t)
        mass[axis] = m_l
        edge = 0.0 if axis == 2 else D
        grids = [np.linspace(-8, 8, 65) * np.sqrt(m * kT) for m in mass]
        k = np.meshgrid(*grids, indexing="ij", sparse=True)
        energy = edge + sum(k[i]**2 / (2 * mass[i]) for i in range(3))
        if eta is None:
            f = np.exp(-energy / kT)
            minus_slope = f / kT
        else:
            f = 1 / (np.exp(energy / kT - eta) + 1)
            minus_slope = f * (1 - f) / kT
        cell = np.prod([q[1] - q[0] for q in grids])
        density[axis] = f.sum() * cell
        for i in range(3):
            current[i] += ((k[i] / mass[i])**2 * minus_slope).sum() * cell
    return current / density.sum(), density[2] / density.sum()


mob0, frac0 = transport(0.0)
assert abs(frac0 - 1/3) < 1e-8
for D in (-2 * kT, 0.7 * kT, 3 * kT):
    mob, frac = transport(D)
    assert abs(frac - fraction_z(D)) < 1e-7
    assert abs(mob[0] / mob0[0] - gain_plane(D)) < 1e-7
    assert abs(mob[1] / mob0[1] - gain_plane(D)) < 1e-7
    assert abs(mob[2] / mob0[2] - gain_vertical(D)) < 1e-7
assert abs(transport(25 * kT)[0][0] / mob0[0] - limit_tension) < 1e-7
assert abs(transport(-25 * kT)[0][0] / mob0[0] - limit_compression) < 1e-7
small = 0.01
num_slope = (transport(small * kT)[0][0]
             - transport(-small * kT)[0][0]) / (2 * small * mob0[0])
initial_slope = (1 - r) / (3 * (2 + r))
assert abs(num_slope / initial_slope - 1) < 1e-3

# splitting for 90 percent of the maximum increase in gain
f90 = 14 / 15
D90 = kT * np.log(2 * f90 / (1 - f90))
gain90 = transport(D90)[0][0] / mob0[0]
assert abs((gain90 - 1) / (limit_tension - 1) - 0.9) < 1e-6

# degeneracy at half a percent strain
D_half = lever * 0.005
dilute = transport(D_half, -5.0)
dense = transport(D_half, 2.0)
gain_dilute, gain_dense = dilute[0][0] / mob0[0], dense[0][0] / mob0[0]
assert abs(gain_dilute - gain_plane(D_half)) < 0.005
assert dense[1] < fraction_z(D_half) and gain_dense < gain_plane(D_half)

# strain-dependent masses and direct splitting at one percent
inv_z = inverse_masses(strained, on_axis(2, zz))[0]
inv_x = inverse_masses(strained, on_axis(0, zx))[0]
changes = np.concatenate([inv_z / inv_m, inv_x / inv_m[[2, 1, 0]]]) - 1
assert np.max(np.abs(changes)) < 0.10
w_z = 2 / np.sqrt(inv_z.prod())
w_x = 4 / np.sqrt(inv_x.prod()) * np.exp(-D_direct / kT)
inv_strained = (w_z * inv_z[0] + w_x * (inv_x[0] + inv_x[1]) / 2) / (w_z + w_x)
inv_unstrained = (2 / m_t + 1 / m_l) / 3
gain_full = inv_strained / inv_unstrained
assert abs(gain_full / gain_plane(D_linear) - 1) < 0.05

# ---------- printed numbers ----------
eV = HARTREE_EV
print(f"lattice constant: {lattice_ang:.3f} angstrom")
print(f"elastic ratio C12/C11: {elastic_ratio:.2f}")
print(f"temperature: {temperature:.0f} K; kT: {kT*eV:.5f} eV")
print(f"plane waves: {len(si[1])}; in larger basis: {len(large[1])}")
print(f"valley position: {zeta0:.4f} of 2 pi/a")
print(f"indirect gap: {gap*eV:.3f} eV")
print(f"L level above valley: {above_L*eV:.3f} eV")
print(f"Gamma level above valley: {above_gamma*eV:.3f} eV")
print(f"m_t: {m_t:.4f} m_e; m_l: {m_l:.4f} m_e; r: {r:.4f}")
print(f"1/m_t: {inv_m[0]:.4f}; valence part: {inv_valence[0]:.4f} (1/m_e)")
print(f"1/m_l: {inv_m[2]:.4f}; valence part: {inv_valence[2]:.4f} (1/m_e)")
print(f"Xi_u: {xi_u*eV:.3f} eV")
print(f"Xi_u kinetic part: {xi_parts[0]*eV:.3f} eV")
print(f"Xi_u potential part: {xi_parts[1]*eV:.3f} eV")
print(f"splitting per unit in-plane strain: {lever*eV:.3f} eV")
print(f"unstrained conductivity mass: {1/inv_unstrained:.4f} m_e")
print("strain %, D eV, f2, m_c m_e, in-plane gain, vertical gain:")
for percent in (-1.0, -0.5, 0.0, 0.1, 0.2, 0.5, 1.0, 1.5):
    D = lever * percent / 100
    R = gain_plane(D)
    print(f"{percent:5.1f} {D*eV:8.4f} {fraction_z(D):.4f} "
          f"{1/(inv_unstrained*R):.4f} {R:.4f} {gain_vertical(D):.4f}")
print(f"in-plane gain limit, tension: {limit_tension:.4f}")
print(f"in-plane gain limit, compression: {limit_compression:.4f}")
print(f"vertical gain limit, tension: {3-2*limit_tension:.4f}")
print(f"initial slope dR/d(D/kT): {initial_slope:.4f}")
print(f"90% of maximum increase in gain: D = {D90*eV:.4f} eV")
print(f"90% of maximum increase in gain: strain = {100*D90/lever:.3f} %")
print(f"1% strain, in-plane lattice: {lattice_ang*(1+test_e):.4f} angstrom")
print(f"1% strain, vertical lattice: {lattice_ang*(1+e_zz):.4f} angstrom")
print(f"1% strain, vertical strain: {100*e_zz:.3f} %")
print(f"1% strain, D linear law: {D_linear*eV:.4f} eV")
print(f"1% strain, D direct bands: {D_direct*eV:.4f} eV")
print(f"1% strain, D larger basis: {D_large*eV:.4f} eV")
print(f"1% strain, z-valley in-plane mass: {1/inv_z[0]:.4f} m_e")
print(f"1% strain, largest 1/m change: {100*np.max(np.abs(changes)):.2f} %")
print(f"1% strain, gain with strained bands: {gain_full:.4f}")
for T in (150.0, 450.0):
    print(f"0.5% strain, gain at {T:.0f} K: {gain_plane(D_half, KB*T):.4f}")
print(f"0.5% strain, gain at eta=-5: {gain_dilute:.4f}")
print(f"0.5% strain, gain at eta=+2: {gain_dense:.4f}; f2: {dense[1]:.4f}")
assumed_gain = 2.0
print(f"assumed total mobility gain: {assumed_gain:.1f}")
print(f"least relaxation-time factor: {assumed_gain/limit_tension:.4f}")
print("no test failed")
```

Output:

```
lattice constant: 5.430 angstrom
elastic ratio C12/C11: 0.39
temperature: 300 K; kT: 0.02585 eV
plane waves: 331; in larger basis: 609
valley position: 0.8471 of 2 pi/a
indirect gap: 1.189 eV
L level above valley: 0.983 eV
Gamma level above valley: 2.246 eV
m_t: 0.1995 m_e; m_l: 0.9203 m_e; r: 0.2168
1/m_t: 5.0113; valence part: 4.1363 (1/m_e)
1/m_l: 1.0865; valence part: 0.2805 (1/m_e)
Xi_u: 8.300 eV
Xi_u kinetic part: 6.150 eV
Xi_u potential part: 2.150 eV
splitting per unit in-plane strain: 14.774 eV
unstrained conductivity mass: 0.2700 m_e
strain %, D eV, f2, m_c m_e, in-plane gain, vertical gain:
 -1.0  -0.1477 0.0016 0.3276 0.8242 1.3515
 -0.5  -0.0739 0.0279 0.3222 0.8381 1.3237
  0.0   0.0000 0.3333 0.2700 1.0000 1.0000
  0.1   0.0148 0.4696 0.2519 1.0722 0.8556
  0.2   0.0295 0.6106 0.2355 1.1469 0.7061
  0.5   0.0739 0.8970 0.2079 1.2987 0.4026
  1.0   0.1477 0.9934 0.2001 1.3498 0.3004
  1.5   0.2216 0.9996 0.1996 1.3531 0.2938
in-plane gain limit, tension: 1.3533
in-plane gain limit, compression: 0.8234
vertical gain limit, tension: 0.2934
initial slope dR/d(D/kT): 0.1178
90% of maximum increase in gain: D = 0.0861 eV
90% of maximum increase in gain: strain = 0.583 %
1% strain, in-plane lattice: 5.4843 angstrom
1% strain, vertical lattice: 5.3876 angstrom
1% strain, vertical strain: -0.780 %
1% strain, D linear law: 0.1477 eV
1% strain, D direct bands: 0.1484 eV
1% strain, D larger basis: 0.1484 eV
1% strain, z-valley in-plane mass: 0.2031 m_e
1% strain, largest 1/m change: 1.76 %
1% strain, gain with strained bands: 1.3263
0.5% strain, gain at 150 K: 1.3498
0.5% strain, gain at 450 K: 1.2317
0.5% strain, gain at eta=-5: 1.2986
0.5% strain, gain at eta=+2: 1.2427; f2: 0.7914
assumed total mobility gain: 2.0
least relaxation-time factor: 1.4779
no test failed
```
